# Periodic growth of a two-pulse deposition cycle with second-order kinetics: a numerical check

```python
"""
Periodic growth of a two-pulse deposition cycle with second-order kinetics.
Result under test: g = (sqrt(u^2 + 4) - 2) / u
  u : dimensionless dose of each pulse
  x : fraction of sites reactive toward the coming pulse, dx/ds = -x^2, 0<s<u
  g : fraction of sites converted per pulse in the periodic state
Converted sites are the reactive sites of the next pulse.
The reference side integrates the rate equation numerically or simulates
individual pair reactions; the other side uses the closed formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def pair_rate(x):
    return x * x


def single_rate(x):
    return x


def expose(x, dose, rate=pair_rate):
    """Reactive fraction left after a pulse, from the rate equation."""
    run = solve_ivp(lambda s, y: -rate(y), (0.0, dose), [x],
                    method="DOP853", rtol=1e-11, atol=1e-14)
    assert run.success
    return float(run.y[0, -1])


def periodic_growth(dose_a, dose_b, rate_a=pair_rate, rate_b=pair_rate):
    """Growth at the numerically located fixed point of the full cycle."""
    def mismatch(x):
        y = 1.0 - expose(x, dose_a, rate_a)
        return 1.0 - expose(y, dose_b, rate_b) - x
    x = brentq(mismatch, 0.0, 1.0, xtol=1e-13)
    return x - expose(x, dose_a, rate_a)


def growth_formula(u):
    return (np.sqrt(u * u + 4.0) - 2.0) / u


def dose_formula(g):
    return 4.0 * g / (1.0 - g * g)


def stretch(u):
    return 0.5 * (u + np.sqrt(u * u + 4.0))


def transient_formula(x_start, u, pulses):
    """Reactive fraction before each pulse, from the linearizing variable."""
    lam = stretch(u)
    x_plus, x_minus = lam / (1.0 + lam), -1.0 / (lam - 1.0)
    w = (x_start - x_plus) / (x_start - x_minus)
    w = w * (-1.0 / lam**2) ** np.arange(pulses + 1)
    return (x_plus - w * x_minus) / (1.0 - w)


def simulate_pairs(dose, mixed, seed, side=80, cycles=60, skip=20):
    """Random pair reactions; partners are any two sites or lattice neighbours."""
    rng = np.random.default_rng(seed)
    n = side * side
    row, col = np.divmod(np.arange(n), side)
    neighbours = np.stack([((row + 1) % side) * side + col,
                           ((row - 1) % side) * side + col,
                           row * side + (col + 1) % side,
                           row * side + (col - 1) % side], axis=1)
    site = [1] * n
    growth = []
    for _ in range(cycles):
        for active in (1, 0):
            # each successful attempt removes two reactive sites
            tries = rng.poisson(0.5 * dose * n)
            first = rng.integers(n, size=tries)
            if mixed:
                second = (first + rng.integers(1, n, size=tries)) % n
            else:
                second = neighbours[first, rng.integers(4, size=tries)]
            converted = 0
            for i, j in zip(first.tolist(), second.tolist()):
                if site[i] == active and site[j] == active:
                    site[i] = site[j] = 1 - active
                    converted += 2
            if active == 1:
                growth.append(converted / n)
    return float(np.mean(growth[skip:]))


# --- growth law, and convergence from different starting surfaces ---
law_error = 0.0
for u in (0.3, 2.0, 20.0, 200.0):
    law_error = max(law_error, abs(periodic_growth(u, u) - growth_formula(u)))
assert law_error < 1e-8
for u in (0.5, 20.0):
    for start in (0.0, 0.3, 1.0):
        x = start
        for _ in range(50):
            x = 1.0 - expose(x, u)
        assert abs(x - expose(x, u) - growth_formula(u)) < 1e-8

# --- hyperbolic form, limits, inverse ---
assert abs(periodic_growth(3.0, 3.0) - np.tanh(np.arcsinh(1.5) / 2)) < 1e-8
assert abs(periodic_growth(0.01, 0.01) / 0.01 - 0.25) < 1e-4
assert abs(1000.0 * (1.0 - periodic_growth(1000.0, 1000.0)) - 2.0) < 4e-3
for target in (0.5, 0.95):
    u = dose_formula(target)
    assert abs(periodic_growth(u, u) - target) < 1e-8

# --- single pulse on a fully reactive surface ---
assert abs((1.0 - expose(1.0, 20.0)) - 20.0 / 21.0) < 1e-9

# --- full transient and local contraction of the cycle ---
u_low = 0.5
x_numeric = [1.0]
for _ in range(10):
    x_numeric.append(1.0 - expose(x_numeric[-1], u_low))
x_closed = transient_formula(1.0, u_low, 10)
assert np.max(np.abs(np.array(x_numeric) - x_closed)) < 1e-9
growth_low = [x_numeric[k] + x_numeric[k + 1] - 1.0 for k in range(0, 10, 2)]


def full_cycle(x, u):
    return 1.0 - expose(1.0 - expose(x, u), u)


x_fixed = 0.5 * (1.0 + growth_formula(u_low))
step = 1e-4
slope = (full_cycle(x_fixed + step, u_low)
         - full_cycle(x_fixed - step, u_low)) / (2 * step)
assert abs(slope - stretch(u_low) ** -4) < 1e-6

# --- sensitivity to dose ---
up, down = periodic_growth(5.005, 5.005), periodic_growth(4.995, 4.995)
log_slope = np.log(up / down) / np.log(5.005 / 4.995)
assert abs(log_slope - 2.0 / np.sqrt(29.0)) < 1e-5

# --- first-order kinetics for comparison ---
g_first = periodic_growth(2.0, 2.0, single_rate, single_rate)
assert abs(g_first - np.tanh(1.0)) < 1e-8

# --- unequal doses and the best split of a fixed total dose ---
for dose_a, dose_b in ((1.0, 7.0), (10.0, 30.0)):
    g = periodic_growth(dose_a, dose_b)
    total = np.sqrt(g * g / 4 + g / dose_a) + np.sqrt(g * g / 4 + g / dose_b)
    assert abs(total - 1.0) < 1e-8
g_equal = periodic_growth(20.0, 20.0)
g_split = periodic_growth(10.0, 30.0)
assert g_equal > periodic_growth(15.0, 25.0) > g_split

# --- worked example: rough values, HfO2 from HfCl4 and water ---
temperature = 573.0                      # K
sites = 4.0                              # accessible sites per nm^2
pressure_hf, pressure_w = 0.05, 0.10     # Torr
stick_hf, stick_w = 0.010, 0.0010        # pair-reaction probabilities
pulse_hf = 0.10                          # s
density = 9.6                            # g/cm^3
molar_hf = 178.49 + 4 * 35.45            # g/mol
molar_w = 2 * 1.008 + 15.999             # g/mol
molar_oxide = 178.49 + 2 * 15.999        # g/mol


def flux(pressure_torr, molar_mass, temp):
    """Molecules striking the surface per nm^2 and second."""
    mass = molar_mass * 1e-3 / const.N_A
    pressure = pressure_torr * const.torr
    return pressure / np.sqrt(2 * np.pi * mass * const.k * temp) * 1e-18


flux_hf = flux(pressure_hf, molar_hf, temperature)
flux_w = flux(pressure_w, molar_w, temperature)
mass_hf = molar_hf * 1e-3 / const.N_A
thermal_speed = np.sqrt(const.k * temperature / mass_hf)
mean_inward = thermal_speed * quad(
    lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
gas_density = pressure_hf * const.torr / (const.k * temperature)
assert abs(gas_density * mean_inward * 1e-18 / flux_hf - 1.0) < 1e-8

dose = 2 * stick_hf * flux_hf * pulse_hf / sites
pulse_w = dose * sites / (2 * stick_w * flux_w)
g_example = growth_formula(dose)
assert abs(periodic_growth(dose, dose) - g_example) < 1e-8
hf_density = density / molar_oxide * const.N_A * 1e-21   # per nm^3
full_thickness = sites / 2 / hf_density                  # nm per cycle
thickness = g_example * full_thickness
dose_95 = dose_formula(0.95)
scale_95 = dose_95 / dose
dose_95_first = 2 * np.arctanh(0.95)
assert abs(periodic_growth(dose_95_first, dose_95_first,
                           single_rate, single_rate) - 0.95) < 1e-8

# --- effects left out of the model, sized for the example ---
g_mixed = simulate_pairs(dose, True, 11)
g_static = simulate_pairs(dose, False, 12)
assert abs(g_mixed - g_example) < 0.006      # finite-sample scatter
assert g_static < g_example - 0.03           # isolated sites lack partners

lone_weight = 0.10
g_lone = periodic_growth(dose, dose, pair_rate,
                         lambda x: x * x + lone_weight * x)
g_half_water = periodic_growth(dose, dose / 2)
barrier, warmer = 0.30, temperature + 10.0   # eV, K
boltzmann_ev = const.k / const.e
dose_factor = (np.exp(barrier / boltzmann_ev * (1 / temperature - 1 / warmer))
               * np.sqrt(temperature / warmer))
g_warm = periodic_growth(dose * dose_factor, dose * dose_factor)
g_fewer = periodic_growth(dose / 0.9, dose / 0.9)
thickness_fewer = 0.9 * full_thickness * g_fewer
purge, decay = 2.0, 0.20                    # s, s
leftover = stick_hf * flux_hf * decay * np.exp(-purge / decay)
hf_deposited = g_example * sites / 2
area_ceiling = flux_hf * pulse_hf / hf_deposited

print(f"largest growth-law error, 4 doses: {law_error:.1e}")
for u in (0.3, 2.0, 20.0, 200.0):
    print(f"u={u:g}: periodic g={growth_formula(u):.4f}, "
          f"single pulse={u / (1 + u):.4f}, first order={np.tanh(u / 2):.4f}")
print("transient u=0.5, A-pulse growth, cycles 1-5:",
      " ".join(f"{g:.4f}" for g in growth_low))
print(f"periodic growth at u=0.5: {growth_formula(u_low):.4f}")
print(f"cycle contraction at u=0.5: {slope:.4f}")
print(f"total dose 40: g(20,20)={g_equal:.4f}, g(10,30)={g_split:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"accessible site density: {sites:.1f} nm^-2")
print(f"HfCl4 pressure: {pressure_hf:.2f} Torr; pulse: {pulse_hf:.2f} s")
print(f"water pressure: {pressure_w:.2f} Torr")
print(f"pair probabilities HfCl4, water: {stick_hf:.3f}, {stick_w:.4f}")
print(f"molar masses HfCl4, water: {molar_hf:.2f}, {molar_w:.3f} g/mol")
print(f"oxide density: {density:.1f} g/cm^3; molar mass: {molar_oxide:.2f} g/mol")
print(f"HfCl4 flux: {flux_hf:.3e} nm^-2 s^-1")
print(f"water flux: {flux_w:.3e} nm^-2 s^-1")
print(f"dimensionless dose: {dose:.2f}")
print(f"water pulse for equal dose: {pulse_w:.4f} s")
print(f"lambda: {stretch(dose):.3f}")
print(f"reactive fraction before pulse: {(1 + g_example) / 2:.4f}")
print(f"reactive fraction after pulse: {(1 - g_example) / 2:.4f}")
print(f"relative growth: {g_example:.4f}")
print(f"single-pulse estimate: {dose / (1 + dose):.4f}")
print(f"dose sensitivity dln(g)/dln(u): {2 / np.sqrt(dose**2 + 4):.4f}")
print(f"Hf density in oxide: {hf_density:.2f} nm^-3")
print(f"saturated growth: {full_thickness:.4f} nm/cycle")
print(f"periodic growth: {thickness:.4f} nm/cycle")
print(f"dose for 95%: {dose_95:.2f}; first order: {dose_95_first:.2f}")
print(f"95% pulses: HfCl4 {pulse_hf * scale_95:.3f} s, "
      f"water {pulse_w * scale_95:.3f} s")
print(f"simulated g, well-mixed pairs: {g_mixed:.3f}")
print(f"simulated g, immobile square lattice: {g_static:.3f}")
print(f"immobile-lattice growth: {g_static * full_thickness:.4f} nm/cycle")
print(f"g with single-site water channel, weight {lone_weight:.2f}: {g_lone:.4f}")
print(f"g with half the water dose: {g_half_water:.4f}")
print(f"+10 K, barrier {barrier:.2f} eV: dose x{dose_factor:.3f}, g={g_warm:.4f}")
print(f"10% fewer sites: g={g_fewer:.4f}, {thickness_fewer:.4f} nm/cycle")
print(f"purge: {purge:.1f} s; gas decay time: {decay:.2f} s")
print(f"leftover-HfCl4 growth / cycle growth, bound: {leftover / hf_deposited:.1e}")
print(f"supply ceiling on area ratio: {area_ceiling:.0f}")
print("tests ok")
```

Running it gives:

```
largest growth-law error, 4 doses: 6.3e-14
u=0.3: periodic g=0.0746, single pulse=0.2308, first order=0.1489
u=2: periodic g=0.4142, single pulse=0.6667, first order=0.7616
u=20: periodic g=0.9050, single pulse=0.9524, first order=1.0000
u=200: periodic g=0.9900, single pulse=0.9950, first order=1.0000
transient u=0.5, A-pulse growth, cycles 1-5: 0.3333 0.1880 0.1455 0.1312 0.1261
periodic growth at u=0.5: 0.1231
cycle contraction at u=0.5: 0.3716
total dose 40: g(20,20)=0.9050, g(10,30)=0.8772
temperature: 573 K
accessible site density: 4.0 nm^-2
HfCl4 pressure: 0.05 Torr; pulse: 0.10 s
water pressure: 0.10 Torr
pair probabilities HfCl4, water: 0.010, 0.0010
molar masses HfCl4, water: 320.29, 18.015 g/mol
oxide density: 9.6 g/cm^3; molar mass: 210.49 g/mol
HfCl4 flux: 4.100e+04 nm^-2 s^-1
water flux: 3.457e+05 nm^-2 s^-1
dimensionless dose: 20.50
water pulse for equal dose: 0.1186 s
lambda: 20.548
reactive fraction before pulse: 0.9536
reactive fraction after pulse: 0.0464
relative growth: 0.9072
single-pulse estimate: 0.9535
dose sensitivity dln(g)/dln(u): 0.0971
Hf density in oxide: 27.47 nm^-3
saturated growth: 0.0728 nm/cycle
periodic growth: 0.0661 nm/cycle
dose for 95%: 38.97; first order: 3.66
95% pulses: HfCl4 0.190 s, water 0.225 s
simulated g, well-mixed pairs: 0.907
simulated g, immobile square lattice: 0.763
immobile-lattice growth: 0.0555 nm/cycle
g with single-site water channel, weight 0.10: 0.9403
g with half the water dose: 0.8652
+10 K, barrier 0.30 eV: dose x1.100, g=0.9153
10% fewer sites: g=0.9160, 0.0600 nm/cycle
purge: 2.0 s; gas decay time: 0.20 s
leftover-HfCl4 growth / cycle growth, bound: 2.1e-03
supply ceiling on area ratio: 2260
tests ok
```
